Flat-Band Difference of Identical Gate Stacks on n- and p-Type Silicon

To extract an effective work function from capacitors on n-type and p-type silicon, one must decide which part of their flat-band voltages belongs to the gate stack. If the two voltages differ by 0.84 V, should the stack be given two different work functions or charges, or does the difference belong to the silicon? For equal doping N and truly identical stacks, it belongs to the silicon:

V_FB,n − V_FB,p = 2φ_F,  φ_F = (kT/q) asinh(N/2n_i).

Here q is the positive elementary charge, k is Boltzmann's constant, T is the temperature and n_i is the carrier density of undoped silicon. The flat-band voltage V_FB is the gate voltage, measured from the silicon substrate, at which the silicon bands are flat up to the surface. Work functions are divided by q and expressed in volts. The bulk Fermi potential φ_F is taken positive for both wafers.

"Identical" means the same metal, layers and interface dipoles, and the same charge when each wafer is at its own flat band. Fixed charge can satisfy this condition. Charge in traps that exchange electrons with silicon generally cannot. The value 2φ_F also assumes fully ionized dopants, a dilute carrier gas, the same silicon band edges in both wafers, and a classical carrier density that keeps its bulk value up to the surface, so that flat bands and zero silicon charge are the same state.

**First derivation: energy levels and Gauss's law**

Let x run from the gate, x = 0, to the silicon surface, x = t. Let ψ(x) be the electrostatic potential that follows the local vacuum level, so that the vacuum energy is −qψ. The Fermi energies of gate and silicon lie below their local vacuum levels:

E_F,gate = −qψ(0) − qφ_m
E_F,Si = −qψ(t) − qφ_s.

The second line uses the flat bands: the work function φ_s of bulk silicon also applies at its surface. A positive gate voltage lowers the electron energy in the gate, so

−qV_FB = E_F,gate − E_F,Si.

Inserting the two energies and dividing by −q gives

V_FB = φ_m − φ_s + ψ(0) − ψ(t).

The remaining potential drop comes from charge in the stack. At flat band the field in the silicon is zero, and so is the electric displacement D just beyond t. Gauss's law between x and that point reads

0 − D(x) = ∫ₓᵗ ρ(x′) dx′.

The integral includes any charge sheet at the silicon surface. With permittivity ε(x), the field is D/ε = −dψ/dx. Integrating across the stack,

ψ(0) − ψ(t) = ∫₀ᵗ D(x)/ε(x) dx
= −∫₀ᵗ [1/ε(x)] ∫ₓᵗ ρ(x′) dx′ dx.

The double integral covers 0 < x < x′ < t. Doing the x integral first gives

ψ(0) − ψ(t) = −∫₀ᵗ ρ(x′) S(x′) dx′,
S(x′) = ∫₀^(x′) dx/ε(x).

S is the inverse capacitance per area between the gate and the charge. Charge next to the gate has S near zero and hardly matters; charge at the silicon surface has the full weight S(t) = 1/C_ox, where C_ox is the stack capacitance per area.

An interface dipole is a pair of opposite sheets. Put +σ on the gate side and −σ a distance d nearer the silicon. Their contribution is

−σS(a) + σS(a + d) = σd/ε = Δ.

Writing this step separately, and keeping only the other charges in ρ,

V_FB = φ_m − φ_s + Δ − ∫₀ᵗ ρ(x)S(x) dx.

For two wafers with identical stacks, φ_m, Δ and the integral are common. Subtraction leaves

V_FB,n − V_FB,p = φ_s,p − φ_s,n.

The metal and fixed charge have now dropped out, but the silicon work functions must still be found. Let E_c and E_v be the band edges, and N_c and N_v the corresponding effective densities of states. For a dilute carrier gas,

n = N_c exp[−(E_c − E_F)/kT]
p = N_v exp[−(E_F − E_v)/kT].

In the product np the Fermi energy cancels, so np = n_i² in every wafer of this material at this temperature. Let E_i be the Fermi energy for which n = p = n_i. Dividing each density by its value at E_i gives

n = n_i exp[(E_F − E_i)/kT]
p = n_i exp[−(E_F − E_i)/kT].

In the n-type bulk, neutrality requires n − p = N. With E_F − E_i = qφ_F,

N = n_i[exp(qφ_F/kT) − exp(−qφ_F/kT)]
= 2n_i sinh(qφ_F/kT).

Inverting the hyperbolic sine gives the stated φ_F. In the p-type bulk, p − n = N. This is the same equation with the sign of E_F − E_i reversed, so E_F − E_i = −qφ_F. If φ_i is the distance from the vacuum level down to E_i, in volts, then

φ_s,n = φ_i − φ_F
φ_s,p = φ_i + φ_F.

Their difference is 2φ_F, which proves the result. Unequal electron and hole masses make N_c and N_v unequal and move E_i away from midgap. They do not disturb the equal displacements of the two Fermi levels about E_i.

**Second derivation: a common piece of silicon**

The same result follows without a vacuum level or a silicon work function. Imagine that the two substrates are the ends of one silicon crystal, n-type at one end and p-type at the other. The crystal is in equilibrium, and an identical capacitor stands on each end, far from the junction. Let ψ now denote the potential inside silicon that follows the intrinsic level, ψ = −E_i/q, with bulk values ψ_n and ψ_p.

Bring the capacitor on the n-type end to flat band. Its silicon surface is then at ψ_n. Going from there to the gate adds a potential change W, which includes the steps at the interfaces. A further constant c, fixed by the metal, relates the potential inside the gate to its applied voltage. Thus

V_FB,n = ψ_n + W − c.

On the other end, flat band again means zero displacement at the silicon surface. Because the charges are also the same, Gauss's law gives the same displacement at every depth in the stack. The same materials then have the same fields, and W is unchanged:

V_FB,p = ψ_p + W − c.

Both voltages are measured from the common Fermi level of the connected substrates, so they may be subtracted:

V_FB,n − V_FB,p = ψ_n − ψ_p.

The flat-band difference is therefore the built-in potential of the junction. It can be found from a balance of forces. A dilute electron gas has pressure nkT. With no current, the pressure gradient must equal the electrical force per volume. An electron of charge −q in the field −dψ/dx feels the force +q dψ/dx, hence

kT dn/dx = qn dψ/dx.

Holes have the opposite charge:

kT dp/dx = −qp dψ/dx.

Divide the first equation by n, the second by p, and add:

kT d[ln(np)]/dx = 0.

The product np is therefore uniform through the junction. A long undoped section inserted between the ends would be neutral in its middle, with n = p = n_i there, so the uniform product is n_i². Integrating the electron equation from the p-type bulk to the n-type bulk gives

ψ_n − ψ_p = (kT/q) ln(n_n/n_p),

where n_n and n_p are the electron densities at the two ends. Let p_n and p_p be the corresponding hole densities. The neutrality conditions are n_n − p_n = N and p_p − n_p = N, and both pairs have product n_i². The majority density is therefore the same at both ends, as is the minority density. In particular n_p = p_n = n_i²/n_n, so that

ψ_n − ψ_p = (kT/q) ln(n_n²/n_i²)
= 2(kT/q) ln(n_n/n_i).

To find n_n, insert p_n = n_i²/n_n in the neutrality condition and multiply by n_n:

n_n² − Nn_n − n_i² = 0
n_n = N/2 + √(N²/4 + n_i²).

The positive root is required because a density is positive. With z = N/2n_i, the ratio n_n/n_i is z + √(z² + 1), whose logarithm is asinh z. The built-in potential is thus 2φ_F, with the same φ_F as before.

**What each derivation assumes**

Equal stack charge at the two flat-band conditions is enough for both arguments. The first needs only equal values of the weighted integral ∫₀ᵗ ρ(x)S(x) dx. Both use neutral silicon, equilibrium and dilute carriers to obtain the logarithm. They differ in how they treat the stack and in what else they provide.

The first uses work functions and a linear permittivity. In return it gives each flat-band voltage separately and shows how the position of a charge sets its effect. Its intermediate result, φ_s,p − φ_s,n, survives a change of carrier statistics; the two work functions must then be recalculated.

The second needs no electron affinity and no linear dielectric, provided that each displacement determines one field. A layer with hysteresis may violate this condition, because its field can depend on its history. The argument gives the difference but not the individual voltages. Its pressure law nkT must be replaced when the carriers become degenerate.

**Limits in doping**

For N ≪ n_i, asinh z ≈ z, and the difference becomes

2φ_F ≈ (kT/q)N/n_i.

It vanishes with the doping, as it must when the wafers become the same undoped material. For N ≫ n_i, asinh z ≈ ln(2z), so

2φ_F ≈ 2(kT/q) ln(N/n_i).

Using n_i² = N_cN_v exp(−E_g/kT), where E_g = E_c − E_v, this can also be written

2φ_F ≈ E_g/q − (kT/q) ln(N_cN_v/N²).

While the dilute-gas model applies, N is well below both N_c and N_v. The logarithm is then positive and the difference is smaller than the gap voltage.

If the dopings differ, each wafer has its own Fermi potential and the result becomes φ_F,n + φ_F,p. A 10 % higher doping on the n-type wafer adds (kT/q) ln 1.1 = 2.46 mV at 300 K.

**A high-k example**

Take 3.0 nm HfO₂ on 1.0 nm SiO₂, with relative permittivities 20 and 3.9. The gate has φ_m = 4.60 V and the doping is 10¹⁷ cm⁻³ on both wafers at 300 K. The silicon parameters give n_i = 8.88 × 10⁹ cm⁻³ and kT/q = 25.852 mV. Therefore

φ_F = 0.025852 V × ln(10¹⁷/8.88 × 10⁹) = 0.4198 V
2φ_F = 0.8395 V.

With φ_i = 4.6156 V, the silicon work functions are 4.1958 V for n-type and 5.0353 V for p-type. These digits serve the arithmetic; the rough material parameters fix a real wafer only to several millivolts. The measured n_i at 300 K is near 9.7 × 10⁹ cm⁻³, which lowers 2φ_F to about 0.835 V.

The stack has the capacitance of 1.0 + 3.0 × 3.9/20 = 1.585 nm of SiO₂, or C_ox = 2.179 μF/cm². It contains a charge Q_s of 5 × 10¹¹ q/cm² at the Si/SiO₂ interface, Q_mid of −1 × 10¹² q/cm² at the SiO₂/HfO₂ interface, and a uniform density ρ_h of 10¹⁸ q/cm³ in the HfO₂. With HfO₂ thickness t_h and permittivity ε_h, the weight inside this layer is S = x/ε_h. The charge shifts are

−Q_s/C_ox = −36.77 mV
−Q_mid t_h/ε_h = +27.14 mV
−ρ_h t_h²/(2ε_h) = −4.07 mV.

The factor 1/2 comes from integrating x across the HfO₂. Adding a dipole step of 0.20 V gives a total stack shift of 0.1863 V. Hence

V_FB,n = 4.6000 − 4.1958 + 0.1863 = 0.5905 V
V_FB,p = 4.6000 − 5.0353 + 0.1863 = −0.2490 V.

A numerical solution of Poisson's equation through the stack and silicon gives the same two voltages. It locates flat band by requiring zero net silicon charge, without using the formula for V_FB.

For a second stack, the gate work function is 5.00 V and the dipole step is −0.10 V. The interface charges become 2 × 10¹² q/cm² at Si/SiO₂ and 1 × 10¹² q/cm² at SiO₂/HfO₂, while thicknesses, doping and HfO₂ volume charge stay fixed. The Poisson solution now gives 0.5259 V and −0.3136 V. Both voltages have moved by −64.6 mV, and their difference is still 0.8395 V.

For the first stack, adding each wafer's own φ_s to its V_FB gives an apparent gate work function of 4.7863 V on both wafers. This agreement does not show that fixed charge is absent: the value contains the metal's 4.60 V, the dipole's 0.20 V and −13.7 mV from charge. Once resistive drops have been removed, a difference other than 2φ_F indicates that the stacks or their internal charges are unlike, that an assumption about the silicon fails, or that V_FB was extracted from the measured curves with some error. At this doping, departures of order 10 mV can come from the silicon alone, as estimated below. The expected difference does not prove the stacks alike, because unequal shifts can compensate each other. Nor can it separate their common contributions.

**When the stack follows the silicon**

Suppose the silicon interface has a uniform density D_it of traps per area and energy, in equilibrium with the silicon. At flat band the Fermi level lies higher in the n-type gap by 2qφ_F. About 2qφ_F D_it more traps per area are then filled, and each extra electron contributes −q:

Q_it,n − Q_it,p ≈ −2q²φ_F D_it.

A surface charge shifts V_FB by −Q/C_ox, so

V_FB,n − V_FB,p ≈ 2φ_F(1 + q²D_it/C_ox).

The approximation neglects thermal smearing at the ends of the trap distribution. For the example stack, 10¹¹ traps/(cm² eV) add 6.17 mV and 10¹² traps/(cm² eV) add 61.72 mV. Unequal fixed charge also spoils the cancellation: an extra 10¹¹ q/cm² at the silicon surface of the n-type wafer alone changes the difference by −7.35 mV.

**The model beside a real capacitor**

The layers and gate work function are rough values for a TiN/HfO₂/SiO₂ stack. Lightly doped test wafers can lie well below 10¹⁷ cm⁻³; each factor of ten lowers 2φ_F by 2(kT/q) ln 10 = 119 mV at 300 K. Interface traps at the higher density above change the difference by 62 mV, or 7 % of 2φ_F. Thinner equivalent oxide reduces this error at fixed D_it, because C_ox is larger.

Several silicon corrections are smaller. With a dopant binding energy of 45 meV, the ionized fractions are 0.962 for donors and 0.899 for acceptors. Reduced carrier density changes the difference by (kT/q)(ln 0.962 + ln 0.899) = −3.75 mV. These values use N_v = 1.83 × 10¹⁹ cm⁻³; with the larger value 3.1 × 10¹⁹ cm⁻³ the acceptor fraction is 0.936 and the change is −2.7 mV. Fermi statistics add 0.08 mV. Each carrier also repels like carriers and lowers its energy by roughly q²/(8πε_Si L), where ε_Si is the silicon permittivity and L = 12.9 nm is the screening length. This lowers the electron Fermi level in n-type silicon and raises the Fermi level in p-type silicon, for a combined change of about −10 mV. This figure is an order-of-size estimate: counting also the screening of the fixed dopant ions in the same approximation gives about −14 mV. A correction of the opposite sign comes from the surface. Carrier wave functions vanish at the oxide and leave about 2 nm of uncovered dopant charge, so the bands cannot be strictly flat. At zero net silicon charge the surface potential is about +4 mV on the n-type wafer and −4 mV on the p-type wafer (hard wall, rough masses), which raises the difference by about 8 mV.

Temperature matters more. At 400 K, with the gap reduced to 1.093 eV, n_i rises to 4.55 × 10¹² cm⁻³ and the difference falls to 0.6893 V. The theorem still holds, but the 300 K value would be wrong by 150 mV. With measured values of n_i, about 5.5 × 10¹² cm⁻³ at 400 K, the difference is near 0.677 V and the drop from 300 K is about 158 mV. Data from a heated wafer therefore need φ_F at the wafer temperature.

In the first stack, the largest fields at flat band, leaving out the atomic-scale dipole, are 0.232 MV/cm in SiO₂ and 0.045 MV/cm in HfO₂. The larger charges of the second stack raise them to 0.93 and 0.30 MV/cm. Rough breakdown fields are 10 and 4 MV/cm. Direct electron tunnelling from the n-type wafer through ideal rectangular barriers is estimated at roughly 10⁻⁸ A/cm², with a negligible voltage drop in the wafer. Leakage through defects can be much larger. For the assumed 0.7 mm n-type wafer with mobility 700 cm²/Vs, each 1 A/cm² adds a resistive drop of 6.24 mV, which must be removed before the flat-band voltages are compared. The numerical output lists the remaining inputs.

Calculated quantities

```
Test: 18 pairs, worst error of V_FB 2.0e-11 V
Test: worst error of the difference 4.3e-12 V
Input: N 1.0e+17 cm^-3, T 300 K, gate 4.60 eV
Input: HfO2 3.0 nm k=20.0, SiO2 1.0 nm k=3.9
Input: affinity 4.05 eV, gap 1.12 eV, silicon k=11.7
Input: density-of-states masses 1.08, 0.81 m_e
Input: charge at Si/SiO2 5.0e+11 q/cm2
Input: charge at SiO2/HfO2 -1.0e+12 q/cm2
Input: charge in HfO2 1.0e+18 q/cm3
Input: dipole step 0.20 V
Band densities Nc 2.816e+19, Nv 1.829e+19 cm^-3
Intrinsic density 8.880e+09 cm^-3
Thermal voltage 25.852 mV
phi_F 0.4198 V, 2 phi_F 0.8395 V
phi_i 4.6156 V
phi_s n-type 4.1958 V, p-type 5.0353 V
C_ox 2.179 uF/cm2, EOT 1.585 nm
Shift by Si/SiO2 charge -36.77 mV
Shift by SiO2/HfO2 charge 27.14 mV
Shift by HfO2 volume charge -4.07 mV
Sum of dipole and charge shifts 0.1863 V
Poisson V_FB n 0.5905 V, p -0.2490 V
Difference 0.8395 V, mean 0.1707 V
Apparent work function n 4.7863 eV, p 4.7863 eV
Second stack: gate 5.00 eV, dipole -0.10 V
Second stack: Si/SiO2 2.0e+12, SiO2/HfO2 1.0e+12 q/cm2
Second stack: HfO2 volume charge 1.0e+18 q/cm3
Second stack: V_FB n 0.5259 V, p -0.3136 V
Second stack: difference 0.8395 V
Traps 1e+11 /cm2/eV change difference by 6.17 mV
Traps 1e+12 /cm2/eV change difference by 61.72 mV
Extra 1e+11 q/cm2 on n wafer: -7.35 mV
10 % more doping on n wafer: 2.46 mV
Fermi statistics at 1e17 cm^-3: 0.082 mV
Fermi statistics at 1e19 cm^-3: 8.19 mV
Input: dopant binding 45 meV, degeneracies 2 and 4
Ionized fraction: donors 0.962, acceptors 0.899
Incomplete ionization: -3.75 mV
Debye length 12.93 nm
Carrier correlation (rough): -9.5 mV
400 K: gap 1.093 eV, n_i 4.55e+12 cm^-3
400 K: difference 0.6893 V
Largest field SiO2 0.232, HfO2 0.045 MV/cm
Rough breakdown SiO2 10, HfO2 4 MV/cm
Input: barriers SiO2 3.1 eV, HfO2 1.5 eV
Input: tunnel masses SiO2 0.5, HfO2 0.2 m_e
Input: conduction mass 0.26 m_e
Input: mobility 700 cm2/Vs, wafer 0.7 mm
Tunnelling probability 1.4e-13
Tunnelling current 1.2e-08 A/cm2
Its voltage drop in the wafer 7.4e-11 V
Wafer drop per 1 A/cm2 of leakage 6.24 mV
```
